Shirley interpolation: a k-independent basis and its truncation and sampling errors

**Shirley interpolation: an optimal k-independent basis and its truncation error**

A square lattice of Gaussian wells is described below in 289 plane waves. A fixed set of 21 functions, built once from 25 sample wave vectors, reproduces its three lowest bands on a 12×12 mesh that contains none of the samples, and the largest deviation from the 289-wave energies is 9.7×10⁻⁷ Ha. There are fewer functions than samples. A set of 27 functions built from 9 samples does worse, 8.5×10⁻⁶ Ha. The error therefore has two sources, the functions thrown away and the wave vectors never sampled, and each has its own bound.

**Setting and model**

Hartree atomic units are used and each band holds one spinless electron per cell. A Bloch state ψ = e^{ik·r}u satisfies pψ = e^{ik·r}(p+k)u, so the cell-periodic part obeys

H(k) u_nk = E_n(k) u_nk,  H(k) = ½(p+k)² + V.  (1)

All u_nk lie in the same space of periodic functions whatever k is, so one basis can serve every k. That space is represented by one fixed set of N_PW orthonormal plane waves, independent of k. "Exact" means exact within this set, and every error below is relative to it. A matrix norm ‖·‖ is the largest singular value.

The model has lattice constant a = 5 bohr, reciprocal period b = 2π/a = 1.25664 bohr⁻¹, and V(r) = −V₀ Σ_L exp(−|r−L|²/2σ²) over lattice vectors L, with V₀ = 4 Ha and σ = 1 bohr. The sum over L turns the cell integral of V e^{−iG·r}/a² into an integral over the plane, a product of two Gaussian integrals σ√(2π) exp(−G_x²σ²/2), so V_G = −V₀(2πσ²/a²) exp(−G²σ²/2) and ⟨G|H(k)|G′⟩ = ½|k+G|²δ_GG′ + V_{G−G′}. With G = b(n₁,n₂) and |n₁|,|n₂| ≤ 8 there are 17² = 289 waves. Dense diagonalization gives, in Ha, for bands 1 to 4:

Γ = (0,0): −2.2633, −0.7834, −0.7834, −0.2681
X = (½,0)b: −2.2593, −0.8929, −0.7721, −0.1075
corner (½,½)b: −2.2555, −0.8748, −0.8748, −0.0400

The lowest N_b = 3 bands are separated from band 4 by a direct gap of at least 0.515 Ha on all samples and mesh points. An open gap above band N_b is assumed from here on.

**The basis**

At samples k_j the N_b lowest states form an N_PW×N_b matrix U_j with orthonormal columns. Placed side by side they form U, with N_in columns. The model uses k = b(f₁,f₂) with f ∈ {−½,−¼,0,¼,½}, so N_in = 25×3 = 75. The overlap matrix S = U†U is Hermitian and non-negative, since x†Sx = ‖Ux‖². Let Sv_i = λ_i v_i with orthonormal v_i and λ₁ ≥ λ₂ ≥ …, and for λ_i > 0 define

B_i = U v_i/√λ_i.  (2)

Then B_i†B_j = v_i†Sv_j/√(λ_iλ_j) = δ_ij. With Ω = UU†, also ΩB_i = USv_i/√λ_i = λ_iB_i. Because Σ v_iv_i† = 1 and Uv_i = 0 when λ_i = 0,

U = Σ_i √λ_i B_i v_i†,  Ω = Σ_i λ_i B_iB_i† = Σ_j Π_j,  (3)

where Π_j = U_jU_j† projects on the band group at k_j. A unitary mixing of the states at one k_j leaves Π_j unchanged, so the λ_i and the eigenspaces do not depend on phases or on the choice within degenerate levels. Each diagonal element of S is 1, so Σλ_i = N_in.

In the model the λ_i begin 24.74, 18.81, 18.81, 4.698, 4.174, 2.643, 0.464, 0.464, 0.0793, 0.0490, 0.0490 and reach 7.36×10⁻⁵ at i = 20. The algorithm keeps the M vectors with λ_i above a threshold. They form the matrix B, with P = BB† and Q = 1−P.

Forming S limits the precision. A backward-stable eigensolver with unit roundoff ε_m returns vectors with v_i†Sv_j = λ_iδ_ij + O(ε_mλ₁). Division by √(λ_iλ_j) in (2) makes the orthonormality defect of order ε_mλ₁/λ_M, so (2) fails once λ_M approaches ε_mλ₁. Equation (3) is the singular value decomposition of U, and computing that directly gives orthonormal B_i without the division. It was used below for discarded vectors and untruncated spans.

**What is optimal**

Let P′ be any orthogonal projector of rank M and Q′ = 1−P′. The summed squared residual of the inputs is Tr U†Q′U = Tr Ω − Tr P′Ω. By (3), Tr P′Ω = Σλ_ip_i with p_i = B_i†P′B_i, where 0 ≤ p_i ≤ 1 and Σp_i ≤ Tr P′ = M. For i ≤ M, λ_i ≥ λ_M and p_i−1 ≤ 0 give λ_i(p_i−1) ≤ λ_M(p_i−1). For i > M, λ_ip_i ≤ λ_Mp_i. Adding,

Σ_i λ_ip_i − Σ_{i≤M} λ_i ≤ λ_M (Σ_i p_i − M) ≤ 0.

Equality holds for P′ = P, so

min over P′ of Σ‖Q′u‖² = Σ‖Qu‖² = Σ_{i>M} λ_i.  (4)

For M = 15 the discarded trace is 1.98×10⁻³. The 15 lowest states at Γ, which form a k·p basis, leave 6.08×10⁻² (the 15th belongs to a degenerate pair, and by symmetry either member gives the same sum), and 15 plane waves of smallest |G| leave 3.58.

The optimum concerns wave functions at the samples, all counted equally, and not energies. Let c be a normalized eigenvector of B†H(k)B with eigenvalue ε, φ = Bc and s = (H−ε)φ. Then B†s = (B†HB−ε)c = 0. Define Z = Σ s c† over all samples and bands, so B†Z = 0, and replace B by B − tZ. Overlaps change only at order t², because B†Z = 0. Each trial energy changes by 2 Re⟨δφ|(H−ε)φ⟩ = −2t Re (Zc)†s, and the sum of these is −2t Tr Z†Z. Unless Z = 0 a short step lowers the summed energy. For M = 15, the best of three trial step lengths lowers the summed error from 7.091×10⁻³ to 7.074×10⁻³ Ha while the residual sum rises from 1.983×10⁻³ to 1.987×10⁻³.

**The Hamiltonian as a polynomial in k**

Since k is a number, ½(p+k)² = ½p² + k·p + ½k². Since B does not depend on k, it passes through the expansion:

H_B(k) = B†H(k)B = K⁰ + k·K¹ + ½k² 1,  K⁰ = B†(½p²+V)B,  K¹ = B†pB.  (5)

The polynomial form comes from k-independence and holds for any fixed basis. Orthonormality only makes the last coefficient the unit matrix. After K⁰ and K¹ are stored, each new k costs one M×M diagonalization. For a nondegenerate eigenvalue, differentiating ε = c†H_Bc, the terms in ∂c give ε ∂(c†c) = 0, leaving ∇ε = c†K¹c + k. For M = 15, band 3 and k_t = (0.31, 0.12)b this gives v_x = 0.02983 Ha bohr.

A separable nonlocal term γ|β⟩⟨β| per cell breaks (5). Acting on periodic parts it is dressed by e^{∓ik·r}, and its matrix becomes γ β(k+G)β*(k+G′), with β(q) the Fourier transform of the projector. In the small basis it is γ χ(k)χ(k)† with χ_i(k) = Σ_G B_i(G)* β(k+G), which is as smooth as β but not polynomial. The vector χ must be interpolated separately. An error δχ changes the matrix by γ(χδχ† + δχχ† + δχδχ†), which moves each eigenvalue by at most |γ|(2‖χ‖‖δχ‖ + ‖δχ‖²) in either direction, so the one-sided bound below then holds only up to this amount.

**Energies: sign and order of the error**

For a Hermitian H, E_n is the minimum over n-dimensional subspaces of the largest Rayleigh quotient in the subspace. Any such subspace contains a vector orthogonal to the first n−1 eigenvectors, whose quotient is at least E_n, and the span of the first n eigenvectors attains E_n. The eigenvalues ε_n of H_B are the same minimum restricted to subspaces of the range of P. A smaller set of candidates cannot lower a minimum, so ε_n ≥ E_n at every k, and ε_n does not increase with M.

Take an exact normalized state u with energy E and put r = Qu, so Pu = u − r and ‖Pu‖² = 1−‖r‖². Because (H−E)u = 0 and u†(H−E) = 0, three of the four terms of (u−r)†(H−E)(u−r) vanish:

⟨Pu|H|Pu⟩/‖Pu‖² − E = ⟨r|H−E|r⟩/(1−‖r‖²).  (6)

The excess is quadratic in the missing amplitude. For band 1 it bounds ε₁−E₁. At k_t with M = 15, ‖r‖² = 4.390×10⁻⁷, an amplitude of 6.6×10⁻⁴. The right side of (6) is 2.391×10⁻⁶ Ha and the actual error is 2.347×10⁻⁶ Ha. The ratio 2.391×10⁻⁶/4.390×10⁻⁷ = 5.4 Ha is the mean excitation energy of the missing component.

For band n use the trial space spanned by Pu₁,…,Pu_n. Let U_n = [u₁…u_n], R = QU_n, ρ = R†R, H′ = H−E_n and F = diag(E_i−E_n), so H′U_n = U_nF. Since Q² = Q, U_n†R = ρ. The overlap of the trial vectors is U_n†PU_n = 1−ρ, which is positive if ‖ρ‖ < 1, and the space then has dimension n. The matrix of H′ is

(U_n−R)†H′(U_n−R) = F − Fρ − ρF + R†H′R.

For a unit vector x, x†Fx ≤ 0 because E_i ≤ E_n; |x†(Fρ+ρF)x| ≤ 2‖F‖‖ρ‖ with ‖F‖ = E_n−E₁; and x†(1−ρ)x ≥ 1−‖ρ‖. The largest quotient in this space bounds ε_n−E_n, so at any k

0 ≤ ε_n−E_n ≤ [2(E_n−E₁)‖ρ‖ + ‖R†H′R‖]/(1−‖ρ‖).  (7)

Degeneracies are allowed. Both terms in the numerator are quadratic in R.

**Truncation error at the samples**

Applying Q to (3) removes the kept terms: QU = B_dΛ^{1/2}V_d†, where B_d, Λ and V_d collect the discarded B_i, λ_i and v_i. At a sample, R = QUJ, where J selects n columns of U. Both J and V_d have orthonormal columns and hence norm 1. Therefore ρ = J†V_dΛV_d†J has ‖ρ‖ ≤ λ_{M+1}, and R†H′R = J†V_d(Λ^{1/2}B_d†H′B_dΛ^{1/2})V_d†J has norm at most

η = ‖Λ^{1/2} B_d†(H−E_n)B_d Λ^{1/2}‖ ≤ λ_{M+1}‖B_d†(H−E_n)B_d‖.

The right side of (7) increases with both norms, so for λ_{M+1} < 1

ε_n−E_n ≤ [2(E_n−E₁)λ_{M+1} + η]/(1−λ_{M+1}).  (8)

The bound is linear in the first discarded eigenvalue, times an energy of the discarded functions. For thresholds 10⁻¹ to 10⁻⁶ the model gives the rows below. "Sample" and "mesh" are the largest ε−E over three bands, "bound" is the largest value of (8), all three in Ha. The mesh is k = b((i+½)/12 − ½) in each direction.

M   λ_{M+1}   trace    sample   bound    mesh
8   7.9e-2   2.0e-1   2.0e-2   4.4e-1   1.0e-2
11  7.4e-3   2.5e-2   2.8e-3   4.4e-2   1.6e-3
15  7.2e-4   2.0e-3   2.8e-4   5.0e-3   2.2e-4
19  7.4e-5   1.0e-4   1.8e-5   5.3e-4   1.6e-5
21  2.4e-6   8.2e-6   1.5e-6   2.3e-5   9.7e-7
24  4.7e-7   1.7e-6   4.8e-7   4.6e-6   1.7e-7

The ratio of sample error to λ_{M+1} stays between 1.791×10⁻⁵/7.357×10⁻⁵ = 0.24 Ha (M = 19) and 4.770×10⁻⁷/4.670×10⁻⁷ = 1.0 Ha (M = 24) while λ_{M+1} falls by five decades, so in this model the error follows λ_{M+1} within a factor of about four. The bound exceeds the sample error by factors between 9.6 and 30. Most of the sharpness is lost in going from (7) to (8), in the step ‖ρ‖ ≤ λ_{M+1} and its analogue for η, which let a single sample carry the whole of the leading discarded v_i. In the model the largest ‖ρ‖ at a sample is only 0.08 to 0.17 of λ_{M+1}, and the largest value of (7) at the samples exceeds the sample error by factors of 1.4 to 3. The mesh error lies below the sample error in every row. The reason is where the errors are largest: on a grid of spacing b/48 that includes the zone boundary, the maximum lies at the zone corner for every M in the table. The corner is a sample, and the shifted mesh avoids it. At M = 15 the k·p basis, with the member of the degenerate pair that the eigensolver returned, has mesh error 1.6×10⁻² Ha, about 70 times the 2.2×10⁻⁴ Ha in the table. Other real combinations of the pair give values down to 1.2×10⁻² Ha, about 55 times.

**Between the samples**

Interpolating u_nk itself would need a smooth gauge. The projector Π_k needs none. Let ℓ_j(k) be any interpolation weights, for instance products of Lagrange polynomials, U_k the N_b states at k and x a unit vector. Then Σ_jℓ_jΠ_jU_kx = Uα, where α stacks the blocks ℓ_jU_j†U_kx. Each block has norm at most |ℓ_j|, so ‖α‖ ≤ ‖ℓ‖₂ = (Σℓ_j²)^{1/2}. Also ‖QU‖ = √λ_{M+1}. Writing U_kx = (U_kx − Uα) + Uα and using ‖Q‖ = 1,

‖QU_k‖ ≤ ‖U_k − Σ_jℓ_jΠ_jU_k‖ + ‖ℓ‖₂√λ_{M+1}.  (9)

As U_k = Π_kU_k, the first term is at most the interpolation error ‖Π_k − Σℓ_jΠ_j‖. It depends on the samples only and remains when nothing is discarded. The second term is the truncation. Inserted in (7), their sum enters squared.

This separates the two numbers of the opening. The 3×3 grid f ∈ {−½,0,½} with all 27 functions kept has no truncation term, so its 8.5×10⁻⁶ Ha is pure sampling error. The 5×5 grid has a sampling error of at most 1.7×10⁻⁷ Ha on the mesh, because M = 24 already reaches that and ε does not increase with M. Its 9.7×10⁻⁷ Ha at M = 21 is then mostly truncation.

Without truncation QΠ_j = 0, so QU_k = Q(Π_k−Π_j)U_k. With the gap open Π_k is differentiable, so ‖R‖ = O(|k−k_j|), and (7) gives an error O(|k−k_j|²). For the 27-function span the error summed over three bands, along a generic direction from Γ, is 5.310×10⁻⁸ Ha at |k| = 0.01b and 2.111×10⁻⁷ Ha at 0.02b, a ratio of 3.98.

**An exponential bound on the eigenvalues: one dimension**

The decay of the first term in (9) is fixed by the analyticity of Π_k, which can be located fully for a local potential in one dimension with N_b = 1. Solutions of ψ″ = 2(V−E)ψ are carried across one cell by a 2×2 matrix acting on (ψ,ψ′). Its determinant is 1 because the Wronskian is constant. A Bloch solution gives the eigenvalue e^{ika}, the other is then e^{−ika}, and the trace is

D(E) = 2 cos ka.  (10)

The eigenvalues of H(k), for complex k too, are the roots of (10). A root is simple, and it and its projector are analytic in k, wherever D′(E) ≠ 0.

The zeros of D′ are real. D is entire and grows as exp(const·|E|^{1/2}), so by Hadamard's factorization theorem it is a product over its zeros e_j, and D′/D = Σ1/(E−e_j). The e_j are eigenvalues of the Hermitian H(π/2a), real and one per band. For complex E the imaginary part −Im E Σ|E−e_j|⁻² is nonzero. On the real axis D′/D is negative below e₁ and decreases from +∞ to −∞ between neighbouring e_j, so D′ has exactly one zero there. In the first gap D < −2, with D = −2 at both edges, so that zero is the minimum E_b of D in the gap. Setting k = π/a + iκ gives cos ka = −cosh κa, hence

cosh κa = |D(E_b)|/2,  k_b = ±π/a ± iκ.  (11)

Other gaps have such points at Re k = 0 or ±π/a, but band 1 does not reach them first: along Re k = 0 its energy is real and below the band, where D′ ≠ 0, and along Re k = π/a it moves through the first gap up to E_b.

Near k_b, (10) reads ½D″(E−E_b)² ∝ k−k_b, so E₁−E₂ ∝ (k−k_b)^{1/2}. In the two-dimensional space of bands 1 and 2, Π = (H−E₂)/(E₁−E₂). The numerator does not vanish at k_b: if it did, H would be E_b·1 + O(k−k_b) there and the splitting would be linear. So Π ∝ (k−k_b)^{−1/2}.

Scale x = ka/π and take the N Chebyshev–Lobatto nodes x_j = cos(jπ/(N−1)). With x = cos θ, the polynomial ω = T_N − T_{N−2} equals cos Nθ − cos(N−2)θ = −2 sin((N−1)θ) sin θ. It vanishes at the nodes and |ω| ≤ 2 on the interval. For a contour around the interval inside the domain of analyticity, the integral (1/2πi)∮ dt Π(t)[ω(t)−ω(x)]/[ω(t)(t−x)] is a polynomial of degree N−1 in x and equals Π at the nodes by Cauchy's formula, so it is the interpolant. Subtracting it from Cauchy's formula,

Π(x) − interpolant = (1/2πi)∮ dt ω(x)Π(t)/[ω(t)(t−x)].

Put t = ½(w+1/w) with |w| > 1, so T_N = ½(w^N+w^{−N}) and ω(t) ≈ ½w^N(1−w⁻²) for large N. Circles in w are ellipses in t, and they can grow until they meet z = 1 + iκa/π, at w_b = z + √(z²−1). Pushing further leaves integrals along cuts w = w_be^y, y > 0, of the form w_b^{−N}∫y^{−1/2}e^{−Ny}dy = w_b^{−N}√(π/N). To leading order in 1/N,

err_N = max‖Π_k − interpolant‖ ∝ N^{−1/2}|w_b|^{−N}.  (12)

The four branch points ±π/a ± iκ contribute with phases that depend on N, so the factor of proportionality in (12) is bounded but oscillates with N. The span of the N node states is a competitor in (4), and by (9) it leaves each input a residual of at most err_N. For any N_in inputs in the zone,

Σ_{i>N} λ_i ≤ N_in err_N².  (13)

For a small gap, δ = κa/π → 0, z²−1 ≈ 2iδ has root √δ(1+i) and |w_b| ≈ 1+√δ. When the gap closes the exponential guarantee is lost for that band group, and the group must be enlarged to the next open gap.

Take a chain with a = 5 bohr and two Gaussian wells per cell, of depth 0.5 and 0.2 Ha, width 1.0 and 0.5 bohr, centred at 0 and 1.5 bohr, in 25 plane waves. The zone-boundary gap is 0.21179 Ha. Integrating across the cell by an eighth-order Runge–Kutta method and minimizing D gives E_b = −0.12501 Ha and D = −2.74129. Then cosh κa = 1.37065 and κ = 0.16728 bohr⁻¹, so δ = 0.2662, z²−1 = −0.0709 + 0.5325i, its root is 0.4829 + 0.5514i, w_b = 1.4829 + 0.8176i, |w_b| = 1.6933 and ln|w_b| = 0.5267. A straight-line fit of ln(√N err_N) for N from 15 to 36, with the maximum over 300 wave vectors in the zone, has slope −0.5232, within 0.7% of the leading-order rate. The product √N|w_b|^N err_N oscillates between 1.5 and 1.8 for even N from 12 to 38.

The bound is far from sharp. For N = 3, 5, 7, err_N is 0.18, 0.037, 0.014, while the largest residual with respect to the span of the node states is 3.2×10⁻³, 2.1×10⁻⁵, 8.5×10⁻⁸, and the root-mean-square residual (Σ_{i>N}λ_i/N_in)^{1/2} of the optimal basis from those 300 inputs is 1.5×10⁻³, 9.8×10⁻⁶, 4.0×10⁻⁸. Two more nodes gain factors of 150 and 250, against |w_b|² = 2.87. The projection chooses its coefficients freely at each k, while the interpolant is tied to Lagrange weights. Moving the branch point changes the decay at small N far less than (12) would suggest. Multiplying the Fourier coefficients of the potential at ±b by 0.03 reduces the gap to 0.0064 Ha and |w_b|² to 1.20, yet from N = 3 to 9 each two further nodes still reduce the largest span residual by factors between about 30 and 300. The branch point still has some effect: at N = 9 the largest span residual is 5×10⁻⁹, against 1.7×10⁻¹⁰ for the original chain. So (13) proves exponential decay but does not give the rate seen at these N, and the rate at large N was not determined.

The same chain shows the nonlocal term. Take γ = 0.5 Ha, β(q) = (2√π s_β/a)^{1/2}exp(−q²s_β²/2), the transform of a normalized Gaussian of width s_β = 0.8 bohr, and a basis from the lowest band at five nodes. A third difference over four equally spaced k about zero, divided by the cube of the spacing, annihilates a quadratic. Its largest element is 2×10⁻¹³ Ha bohr³, which is rounding, for the local part and 0.48 Ha bohr³ with the projector. Interpolating χ on 10 Lobatto nodes changes the lowest energy by at most 5.4×10⁻¹⁰ Ha.

**An error bound from the small basis**

Equations (7) and (9) need exact states at k. The residual s = (H−ε)φ does not. Since Ps = 0 and QB = 0, s = Q(H−ε)Bc = Q(H(0)+k·p)Bc, the terms ε and ½k² being removed by Q. With Y₀ = QH(0)B, Y_x = Qp_xB, Y_y = Qp_yB and (k₀,k_x,k_y) with k₀ = 1,

‖s‖² = Σ_{μν} k_μk_ν c†(Y_μ†Y_ν)c,

a quadratic matrix polynomial whose M×M coefficients are stored once. No eigenvalue lies strictly between E_n and E_{n+1}, so (H−E_n)(H−E_{n+1}) is non-negative. Write each factor as (H−ε) plus a number. The cross terms vanish because φ†s = 0, leaving ‖s‖² + (ε−E_n)(ε−E_{n+1}) ≥ 0. For ε_n < E_{n+1} this is Temple's inequality,

ε_n−E_n ≤ ‖s‖²/(E_{n+1}−ε_n).  (14)

It is useless near a degeneracy with band n+1, and it requires a lower bound on E_{n+1}. Substituting ε_{n+1}, an upper bound, turns (14) into an estimate. At k_t with M = 15 and the exact E_{n+1}, band 1 has ‖s‖² = 1.300×10⁻⁵ Ha², bound 9.3×10⁻⁶ Ha and error 2.3×10⁻⁶ Ha; band 3 has 2.437×10⁻⁴ Ha², bound 3.6×10⁻⁴ Ha and error 6.6×10⁻⁵ Ha.

**Symmetry and periodicity**

Let g be a point operation that leaves V and the plane-wave set invariant, and (O_gu)(r) = u(g⁻¹r). The chain rule gives O_g p O_g† = g⁻¹p, and |g⁻¹p+k|² = |p+gk|², so O_gH(k)O_g† = H(gk) and O_gΠ_kO_g† = Π_{gk}. The last step needs the gap, so that no degenerate level is cut. If g permutes the samples, Ω = ΣΠ_j commutes with O_g, so O_g maps each λ-eigenspace into itself. A basis made of whole eigenspaces has O_gP = PO_g, so PH(gk)P = O_gPH(k)PO_g† and ε(gk) = ε(k). A fixed M can split a degenerate group and lose the commutation; a threshold on λ keeps such a group together unless it falls on the degenerate value itself. In the model λ₁₀ = λ₁₁ = 0.0490. Over three generic wave vectors and their images under a quarter turn, M = 10 gives a mismatch of 3.9×10⁻⁴ Ha and M = 11 gives 2×10⁻¹⁵ Ha.

Periodicity is lost. In the complete space of periodic functions (the 289-wave set, itself a fixed basis, obeys this only approximately, to within 10⁻⁶ Ha at k_t), H(k+G) = e^{−iG·r}H(k)e^{iG·r}, so the energies repeat while u_{k+G} = e^{−iG·r}u_k is a different periodic function. From (5), every ε_n ≥ ½k² − Σ_μ|k_μ|‖K¹_μ‖ − ‖K⁰‖, which grows without bound, so no ε_n is periodic. For M = 15, shifting k_t by b along x changes ε by up to 0.078 Ha. Every k must be folded into the sampled zone, and equivalent boundary points count as distinct samples. The open grid f ∈ {0,½} with all 12 functions contains the states at (½,½)b but errs by 0.14 Ha at the equivalent corner (−½,−½)b.

**Zone integration**

On a mesh of N_k points at zero temperature, the band energy per cell for N_e electrons is the sum of the N_eN_k lowest energies divided by N_k. Let 0 ≤ ε−E ≤ δ_max for every state. Let A and A₀ be the occupied sets chosen from ε and from E. Then Σ_Aε ≥ Σ_AE ≥ Σ_{A₀}E, and Σ_Aε ≤ Σ_{A₀}ε ≤ Σ_{A₀}E + N_eN_kδ_max, since each set minimizes its own sum. Thus

0 ≤ ΔE_band ≤ N_e δ_max.  (15)

Raising every entry of a list by between 0 and δ_max raises its m-th smallest entry by an amount in the same range, so the Fermi level, taken midway between the last filled and first empty level, moves by at most δ_max.

For N_e = 2 the model is a metal: band 2 at Γ, −0.783 Ha, lies above band 3 at the corner, −0.875 Ha. With M = 21 on the 12×12 mesh, plane waves give E_F = −0.8365417 Ha and E_band = −3.1274822 Ha, and the small basis gives −0.8365413 and −3.1274812 Ha. The digits serve only to show differences. The Fermi level moves by 4×10⁻⁷ Ha, and ΔE_band = 1.02×10⁻⁶ Ha (0.028 meV), against the bound 2×9.74×10⁻⁷ = 1.95×10⁻⁶ Ha.

Denser meshes in the small basis give E_F = −0.83749 Ha and E_band = −3.127312 Ha on 36×36, and −0.83710 Ha and −3.127320 Ha (−85.099 eV) on 72×72. The shift from 12×12 to 72×72 is −3.1273202 + 3.1274812 = 1.61×10⁻⁴ Ha (4.38 meV), about 160 times the basis error found on the coarse mesh. Neither sequence is monotonic, and the last refinement still moves E_F by 4×10⁻⁴ Ha and E_band by 8×10⁻⁶ Ha, both larger than the basis errors found on 12×12. These steps are changes between meshes, not the mesh error remaining at 72×72, which was not determined. On the 36×36 mesh plane waves give E_band = −3.1273128 Ha, so the basis error there is 1.04×10⁻⁶ Ha, and the largest error of a single level is 1.2×10⁻⁶ Ha. On the 72×72 mesh the basis error was not computed. The sample value 1.5×10⁻⁶ Ha, reached at the zone corner, serves there as an estimate of δ_max and not as a bound. If dense diagonalization costs the cube of the matrix size, each point is cheaper by (289/21)³ ≈ 2600 in operation count.
